Leg length and contact resistances in a thermoelectric generator

A thermoelectric leg between two plates at fixed temperatures delivers its largest power per area at the length

L* = [s + √(s² + 8sn)]/2.

Here n is a length that expresses the electrical contact resistance, and s is a length that expresses the thermal contact resistance. The derivation below stops at several points with a question. Write down your prediction before you read the answer.


1. Premises and conventions

(a) A straight leg of length L and cross section A stands between a hot plate at T_h and a cold plate at T_c. Both temperatures are held fixed, the state is steady, and ΔT = T_h − T_c is positive.

(b) The Seebeck coefficient α, the resistivity ρ and the thermal conductivity κ are constant along the leg. α is taken relative to the metal of the interconnects, and temperature drops outside the leg add no thermovoltage.

(c) Each of the two ends has the specific contact resistance r_c, in Ω m². A contact of area A therefore has the resistance r_c/A. The resistance of the interconnect metal is set to zero.

(d) All thermal resistances between the plates and the leg ends, on both sides together, add up to r_t/A, with r_t in m² K/W.

(e) Heat flows along the leg. None leaves through the side walls, and no other path runs parallel to the leg.

(f) The heat balance contains conduction alone. Peltier heat and Joule heat are left out of it; section 9 derives their ratio to the conducted heat.

(g) P is the electrical power delivered to an ohmic load, and P/A refers to the cross section of the leg.

Both r_c and r_t are positive.


2. The electrical contacts as a length

The leg material and its two contacts carry the same current, so their resistances add:

R = ρL/A + 2r_c/A.

Stop and predict: what length of extra leg material would have the same resistance as the two contacts?

A piece of length n has the resistance ρn/A. Setting this equal to 2r_c/A gives

n = 2r_c/ρ,

and the total resistance becomes

R = ρ(L + n)/A.

Electrically, the leg behaves as if it were longer by n.


3. The effective figure of merit

The material has the figure of merit Z = α²/(ρκ). For a leg with contacts, the corresponding quantity is Z_eff = α²/(RK), where K = κA/L is the thermal conductance between the two ends of the leg. This definition uses the temperatures of the leg ends, so the thermal contacts do not enter it.

Stop and predict: does A survive in Z_eff?

Insert R and K:

RK = [ρ(L + n)/A] · [κA/L] = ρκ(1 + n/L).

The area cancels, and

Z_eff = Z/(1 + n/L).

Z_eff grows with L and tends to Z for a long leg. It has no maximum at a finite length. A best length must therefore come from the power, to which we now turn.


4. The thermal contacts as a length

By premise (f), the same conducted heat flux q, in W/m², passes through the thermal contacts and the leg. Let θ be the temperature difference between the two leg ends. Fourier's law gives θ = qL/κ for the leg, and the contacts take up the difference q r_t. The sum is

ΔT = q(L/κ + r_t).

Stop and predict: which length s of leg material would have the same thermal resistance as the contacts?

The condition s/κ = r_t gives

s = κ r_t.

Then ΔT = q(L + s)/κ. Dividing θ by ΔT removes q:

θ/ΔT = L/(L + s), or θ = ΔT/(1 + s/L).

The leg acts as a divider of the temperature difference. It receives half of ΔT when L = s, less when it is shorter, and more when it is longer.


5. The load

The open-circuit voltage has the magnitude V = |α|θ. Under premise (f) the current does not change θ, so V is the same for every load. With a load resistance X, the current is I = V/(R + X) and the delivered power is

P = I²X = V²X/(R + X)².

Stop and predict: which X gives the largest P at fixed L?

Compare P with the value V²/(4R):

V²/(4R) − V²X/(R + X)² = V²[(R + X)² − 4RX]/[4R(R + X)²]
= V²(R − X)²/[4R(R + X)²].

The right side is a square over a positive quantity. It vanishes for X = R and is positive for every other X. The best load is therefore X = R, with

P = V²/(4R).

From here on the load is matched in this way at each length.


6. Power per area

Insert V = |α|ΔT/(1 + s/L) and R = ρ(L + n)/A, then divide by A:

P/A = α²ΔT² / [4ρ(L + n)(1 + s/L)²].

The result also holds for a couple of two legs that have equal A, ρ, κ and contacts and opposite Seebeck coefficients ±α. Joined electrically in series and thermally in parallel, they give the voltage 2V and the resistance 2R. Their power is (2V)²/(8R) = 2 · V²/(4R), and their area is 2A, so P/A is unchanged.

For the search for the maximum, multiply numerator and denominator by L² and collect the factors that do not depend on L:

P/A = C g(L), with C = α²ΔT²/(4ρ) and g(L) = L²/[(L + n)(L + s)²].


7. The best length

Stop and predict: what does g do for a very short leg, and what does it do for a very long one?

For L → 0 the denominator tends to ns², so g approaches L²/(ns²) and goes to zero. The short leg loses its temperature difference to the thermal contacts. For L → ∞ the denominator grows as L³, so g approaches 1/L and again goes to zero. The long leg has nearly all of ΔT but a resistance that grows with L. Since g is positive and continuous in between, it has a maximum at a finite length.

The logarithm turns the product into a sum, and it has its maximum at the same place:

ln g = 2 ln L − ln(L + n) − 2 ln(L + s).

Its derivative is

d(ln g)/dL = 2/L − 1/(L + n) − 2/(L + s).

Over the common denominator L(L + n)(L + s), the numerator is

2(L + n)(L + s) − L(L + s) − 2L(L + n).

Stop and predict: which powers of L remain after expansion?

The three products are

2L² + 2sL + 2nL + 2ns,
−L² − sL,
−2L² − 2nL.

The terms in nL cancel, and the sum is −L² + sL + 2ns. Thus

d(ln g)/dL = −(L² − sL − 2ns)/[L(L + n)(L + s)].

The quadratic has the roots [s ± √(s² + 8sn)]/2. Their product is −2ns, which is negative, so one root is positive and the other negative. A length must be positive, which leaves

L* = [s + √(s² + 8sn)]/2.

For 0 < L < L* the quadratic is negative and g rises. For L > L* the quadratic is positive and g falls. Hence L* gives the largest power over all positive lengths.


8. Reading the result

Stop and predict: at the best length, does the leg receive more or less than half of ΔT?

Because n is positive, √(s² + 8sn) is larger than s, and so L* > s. By section 4 the leg then receives more than half of ΔT.

Two limits show the roles of the contacts. For n → 0 the square root tends to s, and L* tends to s: with ideal electrical contacts, the leg and the thermal contacts share ΔT equally. For the opposite limit, set u = √(s/n) and divide L* by √(2ns):

L*/√(2ns) = [u + √(u² + 8)]/(2√2).

This tends to 1 for u → 0. When s is much smaller than n, the best length is therefore close to √(2ns).

The condition that the derivative vanishes can also be written as

2/L* − 2/(L* + s) = 1/(L* + n).

The left side equals 2s/[L*(L* + s)]. Multiplication by L* gives

2s/(L* + s) = L*/(L* + n).

On the left stands twice the fraction of ΔT that is lost in the thermal contacts. On the right stands the fraction of the electrical resistance that belongs to the leg material. At the best length the two are equal.

The same relation gives L* + n = L*(L* + s)/(2s). Inserted into g, it yields the largest power per area:

(P/A)max = C · 2sL*/(L* + s)³.

Stop and predict: which contact is more worth improving?

At fixed L, differentiate ln g with respect to ln n and ln s:

∂(ln g)/∂(ln n) = −n/(L + n),
∂(ln g)/∂(ln s) = −2s/(L + s).

A small fractional reduction of r_c raises the power by n/(L + n) times that fraction. A small fractional reduction of r_t raises it by 2s/(L + s) times that fraction.

If the leg is readjusted to L* after each change, the same two expressions hold with L = L*, because the derivative of g with respect to L vanishes there. By the relation above, the thermal factor is then L*/(L* + n), to be compared with the electrical factor n/(L* + n). The thermal contact has the larger effect when L* > n.

This condition can be stated without L*. The quadratic L² − sL − 2ns is negative for positive lengths below L*. At L = n its value is n² − 3ns. So L* > n holds when n < 3s.


9. The heats left out of the balance

At matched load the current is I = V/(2R) = |α|θ/(2R). Let T_1 be the temperature of the hot end of the leg. The Peltier heat absorbed there per unit time is |α|T_1 I, and the conducted heat flow is Kθ.

Stop and predict: which combination of material constants will their ratio contain?

Dividing gives

|α|T_1 I/(Kθ) = α²T_1/(2RK) = Z_eff T_1/2.

The Joule heat in the leg and its electrical contacts is I²R = α²θ²/(4R). Its ratio to the conducted heat is

I²R/(Kθ) = Z_eff θ/4.

Since θ is smaller than T_1, the Joule ratio is less than half the Peltier ratio. Premise (f) thus asks for a small Z_eff T_1. Because T_1 lies below T_h, the quantity Z_eff T_h/2 is an upper bound for the Peltier ratio.


10. Illustration: Bi₂Te₃ pillars on silicon

Electroplated pillars of length L = 20 µm stand on a silicon chip. The outer faces of the stack are held at 305 K and 295 K, so ΔT = 10 K.

The model pillar is assigned the compiled lattice thermal conductivity of bulk Bi₂Te₃, 1.6 W/(m K) at 300 K (Toher 2017). An assumed electronic part of 0.3 W/(m K) is added, which gives κ = 1.9 W/(m K). Also assumed are |α| = 0.15 mV/K, ρ = 2 × 10⁻⁵ Ω m and r_c = 10⁻¹⁰ Ω m².

The silicon has an assumed thickness of 300 µm and the compiled conductivity 130 W/(m K) (Ioffe Institute, temperature not stated). The model assumes that the heat of each pillar crosses the silicon in a straight column of the pillar's own cross section. All other thermal resistances in series are assumed to total 10⁻⁵ m² K/W. Adding thickness over conductivity for the silicon gives r_t = 1.23 × 10⁻⁵ m² K/W.

Stop and predict: will the best length be above or below 20 µm? First find the two contact lengths.

n = 2r_c/ρ = 10.0 µm
s = κ r_t = 23.4 µm

The pillar is shorter than s, while section 8 requires L* > s. The best length must therefore be larger than the pillar length. The formula gives

L* = 36.3 µm.

The two lengths compare as follows.

Pillar of 20 µm:
θ = 4.61 K
P/A = 19.9 mW/cm²

Leg of length L*:
θ = 6.08 K
P/A = 22.5 mW/cm²

The pillar delivers 88.7 percent of the largest power per area. For the pillar, the electrical contact factor n/(L + n) is 0.333 and the thermal factor 2s/(L + s) is 1.08. In this model a small fractional reduction of r_t therefore raises the power more than the same fractional reduction of r_c.

The figure of merit falls from Z = 5.92 × 10⁻⁴ 1/K for the material to Z_eff = 3.95 × 10⁻⁴ 1/K for the pillar with its electrical contacts. The bound Z_eff T_h/2 on the ratio of Peltier heat to conducted heat is 0.0602, which is below one tenth.